# Total reflection from one guided resonance in a mirror-symmetric slab: a numerical check

```python
# RESULT UNDER TEST
# One resonance (frequency f0, amplitude decay rate gamma, parity sigma = +1/-1)
# of a lossless mirror-symmetric slab with one port per side, on a background
# with reflection r and transmission t (t not 0), gives exactly zero transmission
# at the real frequency  f0 - sigma*gamma*q,  q = Im(r/t).
# Time factor exp(-i w t). Frequencies and gamma are in THz (angular rate / 2 pi),
# lengths in micrometres inside the program. Ports are referred to the slab faces.
# The Maxwell solver below (Fourier modes, E along the slots) contains no
# coupled-mode assumption and serves as the independent road.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

LIGHT = constants.c * 1e-6          # micrometre * THz
PERIOD, THICK, SLOT, INDEX = 1.2, 0.2, 0.12, 2.0
ORDERS = 10                         # harmonics run from -ORDERS to +ORDERS


def solve_slab(freq, slot=SLOT, thick=THICK, index=INDEX, n_sub=1.0,
               kx=0.0, orders=ORDERS):
    """Zeroth-order r, t and total reflected power of a slotted film."""
    k0 = 2 * np.pi * freq / LIGHT
    m = np.arange(-orders, orders + 1)
    g = kx + 2 * np.pi * m / PERIOD
    duty = slot / PERIOD
    eps = (index**2 * np.eye(m.size)
           - (index**2 - 1) * duty * np.sinc((m[:, None] - m[None, :]) * duty))
    q2, modes = np.linalg.eig(np.diag(g**2) - k0**2 * eps)
    q = np.sqrt(q2 + 0j)
    inverse = np.linalg.inv(modes)
    near = (modes * (q / np.tanh(q * thick))) @ inverse
    far = (modes * (q / np.sinh(q * thick))) @ inverse

    def kz(n):
        u = (n * k0)**2 - g**2 + 0j
        return np.where(u.real > 0, np.sqrt(u), 1j * np.sqrt(-u))

    kin, kout = kz(1.0), kz(n_sub)
    matrix = np.block([[np.diag(1j * kin) - near, far],
                       [-far, near - np.diag(1j * kout)]])
    source = np.zeros(2 * m.size, complex)
    source[orders] = 2j * kin[orders]
    field = np.linalg.solve(matrix, source)
    refl = field[:m.size].copy()
    refl[orders] -= 1
    power = np.sum(kin.real * abs(refl)**2) / kin[orders].real
    return refl[orders], field[m.size + orders], power


def crossing(freq, **kw):
    """Real quantity that changes sign where t = 0 or r = 0."""
    r, t, _ = solve_slab(freq, **kw)
    return (t * np.conj(r)).imag


def find_extremes(**kw):
    """All zeros of t and of r between 1300 and 2000 nm."""
    grid = np.linspace(LIGHT / 2.0, LIGHT / 1.3, 500)
    values = [crossing(f, **kw) for f in grid]
    t_zeros, r_zeros = [], []
    for a, b, va, vb in zip(grid[:-1], grid[1:], values[:-1], values[1:]):
        if va * vb < 0:
            root = brentq(lambda f: crossing(f, **kw), a, b, xtol=1e-12, rtol=1e-14)
            r, t, _ = solve_slab(root, **kw)
            (t_zeros if abs(t) < abs(r) else r_zeros).append(root)
    return t_zeros, r_zeros


def complex_zero_of_t(start, **kw):
    """Newton search for t = 0 in the complex frequency plane."""
    z, h = complex(start), 1e-4
    for _ in range(30):
        slope = (solve_slab(z + h, **kw)[1] - solve_slab(z - h, **kw)[1]) / (2 * h)
        step = solve_slab(z, **kw)[1] / slope
        z = z - step
        if abs(step) < 1e-11:
            break
    assert abs(step) < 1e-9
    return z


def analyse(**kw):
    """Pole and parity, found with the help of the zeros of t and r; background from the response at f0."""
    t_zeros, r_zeros = find_extremes(**kw)
    assert len(t_zeros) == 1 and len(r_zeros) >= 1
    f_ref = t_zeros[0]
    f_tra = min(r_zeros, key=lambda f: abs(f - f_ref))

    def eigen(freq, sign):
        r, t, _ = solve_slab(freq, **kw)
        return r + sign * t

    turn = {s: abs(np.angle(eigen(f_tra, s) / eigen(f_ref, s))) for s in (1, -1)}
    sigma = max(turn, key=turn.get)
    # starting pole: ratio of linear functions through three real frequencies
    x = np.array([0.0, 0.5, 1.0]) * (f_tra - f_ref)
    s = np.array([eigen(f_ref + xi, sigma) for xi in x])
    c = np.linalg.solve(np.column_stack([np.ones(3), x, -x * s]), s)[2]
    pole = f_ref - 1 / c
    h = 1e-4
    for _ in range(30):
        slope = (1 / eigen(pole + h, sigma) - 1 / eigen(pole - h, sigma)) / (2 * h)
        step = (1 / eigen(pole, sigma)) / slope
        pole = pole - step
        if abs(step) < 1e-9:
            break
    assert abs(step) < 1e-7 and pole.imag < 0
    f0, gamma = pole.real, -pole.imag
    resonant, other = -eigen(f0, sigma), eigen(f0, -sigma)
    r_bg, t_bg = (resonant + other) / 2, sigma * (resonant - other) / 2
    q = (r_bg / t_bg).imag
    freqs = f0 + gamma * np.linspace(-4, 4, 61)
    model = (abs(t_bg)**2 * (freqs - f0 + sigma * gamma * q)**2
             / ((freqs - f0)**2 + gamma**2))
    full = np.array([abs(solve_slab(f, **kw)[1])**2 for f in freqs])
    return dict(f_ref=f_ref, f_tra=f_tra, f0=f0, gamma=gamma, sigma=sigma, q=q,
                t2=abs(t_bg)**2, pred_ref=f0 - sigma * gamma * q,
                pred_tra=f0 + sigma * gamma / q, dev=np.max(abs(model - full)))


def nm(freq):
    return 1e3 * LIGHT / freq


# ---- coupled-mode model with random backgrounds ---------------------------
rng = np.random.default_rng(4)


def scatter(C, d, gamma, delta):
    return C + np.outer(d, d) / (gamma - 1j * delta)


def sampled_zero(C, d, gamma):
    """Complex detuning where S21 = 0, from two samples of S."""
    y0 = scatter(C, d, gamma, 0.0)[1, 0] * gamma
    y1 = scatter(C, d, gamma, 1.0)[1, 0] * (gamma - 1j)
    return -y0 / (y1 - y0)


worst_mirror = worst_general = 0.0
for _ in range(300):
    gamma, angle = rng.uniform(0.2, 2), rng.uniform(0.1, np.pi - 0.1)
    phase, sigma = np.exp(1j * rng.uniform(0, 2 * np.pi)), rng.choice([-1, 1])
    r, t = np.cos(angle) * phase, 1j * np.sin(angle) * phase
    C = np.array([[r, t], [t, r]])
    d = np.sqrt(-gamma * (r + sigma * t)) * np.array([1, sigma])
    assert np.allclose(C @ d.conj(), -d)
    S = scatter(C, d, gamma, rng.normal())
    assert np.allclose(S.conj().T @ S, np.eye(2))
    wrong = scatter(C, d * np.exp(0.3j), gamma, 0.0)
    assert np.max(abs(wrong.conj().T @ wrong - np.eye(2))) > 0.01
    zero = sampled_zero(C, d, gamma)
    worst_mirror = max(worst_mirror, abs(zero + sigma * gamma * (r / t).imag))
    # no mirror plane: any symmetric unitary background, unequal decay
    V = np.linalg.qr(rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2)))[0]
    C = V @ V.T
    if abs(C[1, 0]) > 0.1:
        v = rng.normal(size=2)
        d = 1j * V @ (v * np.sqrt(2 * gamma) / np.linalg.norm(v))
        worst_general = max(worst_general, abs(sampled_zero(C, d, gamma).imag))
assert worst_mirror < 1e-10 and worst_general < 1e-10
# opaque background: no zero at finite detuning, full transmission at centre
opaque = [abs(scatter(np.eye(2), 1j * np.ones(2), 1.0, x)[1, 0])**2
          for x in np.linspace(-50, 50, 1001)]
assert min(opaque) > 1e-5 and abs(max(opaque) - 1) < 1e-12

# ---- Maxwell solver against the uniform-film formula ----------------------
def uniform_film(freq, n):
    phi = 2 * np.pi * freq * n * THICK / LIGHT
    face = (1 - n) / (1 + n)
    den = 1 - face**2 * np.exp(2j * phi)
    return (face * (1 - np.exp(2j * phi)) / den,
            (1 - face**2) * np.exp(1j * phi) / den)


assert np.allclose(solve_slab(190.0, slot=0.0)[:2], uniform_film(190.0, INDEX))

# ---- worked example --------------------------------------------------------
ex = analyse()
f_ref, gamma = ex["f_ref"], ex["gamma"]
r, t, _ = solve_slab(f_ref)
T_zero = abs(t)**2
R_at_peak = abs(solve_slab(ex["f_tra"])[0])**2
assert T_zero < 1e-16 and abs(abs(r)**2 - 1) < 1e-9 and R_at_peak < 1e-16
err_ref = (ex["pred_ref"] - f_ref) / gamma
err_tra = (ex["pred_tra"] - ex["f_tra"]) / gamma
assert abs(err_ref) < 0.1 and ex["dev"] < 0.1
narrow = analyse(slot=0.06)
err_narrow = (narrow["pred_ref"] - narrow["f_ref"]) / narrow["gamma"]
assert narrow["gamma"] < gamma and narrow["dev"] < ex["dev"]
assert abs(err_narrow) < 0.05

fine = brentq(lambda f: crossing(f, orders=20), f_ref - gamma / 2, f_ref + gamma / 2)
shift_conv = nm(fine) - nm(f_ref)
assert abs(shift_conv) < 0.5

n_mean = np.sqrt(INDEX**2 - (INDEX**2 - 1) * SLOT / PERIOD)
r_film, t_film = uniform_film(ex["f0"], n_mean)
q_film = (r_film / t_film).imag

excess = lambda f: abs(solve_slab(f)[1])**2 - 0.01
away = f_ref - 3 * gamma * np.sign(ex["f_tra"] - f_ref)
edges = brentq(excess, f_ref, ex["f_tra"]), brentq(excess, f_ref, away)
band = abs(edges[0] - edges[1])
band_model = 0.2 * gamma * (1 + ex["q"]**2)
assert abs(band / band_model - 1) < 0.15

# other thicknesses: other backgrounds, always one zero
thickness_rows = []
for thick in (0.15, 0.3, 0.4):
    zeros, _ = find_extremes(thick=thick)
    assert len(zeros) == 1
    T = abs(solve_slab(zeros[0], thick=thick)[1])**2
    assert T < 1e-16
    film_phase = 2 * np.pi * zeros[0] * n_mean * thick / LIGHT
    film_q = (n_mean**2 - 1) / (2 * n_mean) * np.sin(film_phase)
    thickness_rows.append((thick, nm(zeros[0]), T, 1 / (1 + film_q**2)))

# mirror plane broken by a weak substrate, no new diffraction order open:
# the zero of t must stay on the real axis, total transmission must be lost
n_weak = 1.1
grid = np.linspace(LIGHT / 1.9, LIGHT / 1.35, 400)
trans = lambda f: n_weak * abs(solve_slab(f, n_sub=n_weak)[1])**2
scan = np.array([trans(f) for f in grid])
gap = grid[1] - grid[0]
weak_zero = complex_zero_of_t(grid[scan.argmin()], n_sub=n_weak)
T_low = trans(weak_zero.real)
high = grid[scan.argmax()]
T_high = -minimize_scalar(lambda f: -trans(f), bounds=(high - gap, high + gap),
                          method="bounded", options={"xatol": 1e-8}).fun
assert abs(weak_zero.imag) < 1e-8
assert T_low < 1e-12
assert 1 - T_high > 1e-6

# effects left out of the model
n_glass = 1.444
R_glass = max(solve_slab(f, n_sub=n_glass)[2]
              for f in np.linspace(LIGHT / 1.7, LIGHT / 1.35, 300))
assert R_glass < 0.95
kappa = 1e-5
r_abs, t_abs, _ = solve_slab(f_ref, index=INDEX + 1j * kappa)
T_abs, lost = abs(t_abs)**2, 1 - abs(r_abs)**2 - abs(t_abs)**2
assert lost > T_abs > 0
assert T_abs < 1e-4


def beam_leak(waist):
    kx = np.linspace(-4, 4, 41) / waist
    weight = np.exp(-(kx * waist)**2 / 2)
    T = np.array([abs(solve_slab(f_ref, kx=k)[1])**2 for k in kx])
    return np.sum(weight * T) / np.sum(weight)


leak_wide, leak_tight = beam_leak(100.0), beam_leak(30.0)
assert 0 < leak_wide < leak_tight
d_index = 0.01
moved_zeros, _ = find_extremes(index=INDEX + d_index)
assert len(moved_zeros) == 1
moved = moved_zeros[0]

print("Model, 300 random mirror-symmetric cases: worst zero error", f"{worst_mirror:.1e}")
print("Model, random asymmetric cases: worst imaginary part", f"{worst_general:.1e}")
print(f"Membrane: index {INDEX}, thickness {THICK*1e3:.0f} nm")
print(f"Period {PERIOD*1e3:.0f} nm, slot width {SLOT*1e3:.0f} nm")
print(f"Resonance frequency f0 = {ex['f0']:.3f} THz")
print(f"Resonance wavelength = {nm(ex['f0']):.2f} nm")
print(f"Amplitude decay rate gamma/2pi = {gamma:.4f} THz")
print(f"Quality factor f0/(2 gamma) = {ex['f0']/(2*gamma):.1f}")
print(f"Parity sigma = {ex['sigma']:+d}")
print(f"Background q = Im(r/t) = {ex['q']:.4f}")
print(f"Background transmittance = {ex['t2']:.4f}")
print(f"Averaged uniform film: q = {q_film:.4f}, transmittance = {abs(t_film)**2:.4f}")
print(f"Predicted offset of zero = {ex['pred_ref']-ex['f0']:.4f} THz")
print(f"Maxwell offset of zero = {f_ref-ex['f0']:.4f} THz")
print(f"Predicted total-reflection wavelength = {nm(ex['pred_ref']):.2f} nm")
print(f"Maxwell total-reflection wavelength = {nm(f_ref):.2f} nm")
print(f"Maxwell total-reflection frequency = {f_ref:.3f} THz")
print(f"Transmittance there = {T_zero:.1e}")
print(f"Predicted total-transmission wavelength = {nm(ex['pred_tra']):.2f} nm")
print(f"Maxwell total-transmission wavelength = {nm(ex['f_tra']):.2f} nm")
print(f"Reflectance there = {R_at_peak:.1e}")
print(f"Error of predicted zero / gamma = {err_ref:.4f}")
print(f"Error of predicted peak / gamma = {err_tra:.4f}")
print(f"Largest T error of model within 4 gamma = {ex['dev']:.4f}")
print(f"Slot 60 nm: Q = {narrow['f0']/(2*narrow['gamma']):.1f}")
print(f"Slot 60 nm: zero at {nm(narrow['f_ref']):.2f} nm")
print(f"Slot 60 nm: error of zero / gamma = {err_narrow:.4f}")
print(f"Slot 60 nm: largest T error = {narrow['dev']:.4f}")
print(f"Band with R > 99 %, Maxwell = {abs(nm(edges[0])-nm(edges[1])):.3f} nm")
print(f"Band with R > 99 %: Maxwell {band:.4f} THz, model {band_model:.4f} THz")
print(f"Shift of zero, harmonics 10 -> 20 = {shift_conv:.4f} nm")
for thick, lam, T, film_T in thickness_rows:
    print(f"Thickness {thick*1e3:.0f} nm: zero at {lam:.2f} nm, T = {T:.1e}, "
          f"averaged-film T = {film_T:.3f}")
print(f"Substrate index {n_weak}: zero of t at {nm(weak_zero.real):.2f} nm, "
      f"imaginary part {abs(weak_zero.imag):.1e} THz")
print(f"Substrate index {n_weak}: lowest T = {T_low:.1e}, highest T = {T_high:.5f}")
print(f"Glass substrate {n_glass}: highest total R, 1350-1700 nm = {R_glass:.3f}")
print(f"Absorption index {kappa:.0e}: T = {T_abs:.1e}, absorbed = {lost:.1e}")
print(f"Beam waist 100 um: transmitted fraction = {leak_wide:.1e}")
print(f"Beam waist 30 um: transmitted fraction = {leak_tight:.1e}")
print(f"Index error +{d_index}: zero moves by {nm(moved)-nm(f_ref):.2f} nm")
print("success")
```

Printed output:

```
Model, 300 random mirror-symmetric cases: worst zero error 3.8e-14
Model, random asymmetric cases: worst imaginary part 2.4e-14
Membrane: index 2.0, thickness 200 nm
Period 1200 nm, slot width 120 nm
Resonance frequency f0 = 193.951 THz
Resonance wavelength = 1545.71 nm
Amplitude decay rate gamma/2pi = 0.3961 THz
Quality factor f0/(2 gamma) = 244.8
Parity sigma = +1
Background q = Im(r/t) = 0.7070
Background transmittance = 0.6667
Averaged uniform film: q = 0.7018, transmittance = 0.6700
Predicted offset of zero = -0.2800 THz
Maxwell offset of zero = -0.2800 THz
Predicted total-reflection wavelength = 1547.95 nm
Maxwell total-reflection wavelength = 1547.95 nm
Maxwell total-reflection frequency = 193.671 THz
Transmittance there = 3.1e-26
Predicted total-transmission wavelength = 1541.26 nm
Maxwell total-transmission wavelength = 1541.26 nm
Reflectance there = 1.6e-26
Error of predicted zero / gamma = -0.0000
Error of predicted peak / gamma = 0.0001
Largest T error of model within 4 gamma = 0.0002
Slot 60 nm: Q = 942.6
Slot 60 nm: zero at 1589.10 nm
Slot 60 nm: error of zero / gamma = -0.0000
Slot 60 nm: largest T error = 0.0000
Band with R > 99 %, Maxwell = 0.959 nm
Band with R > 99 %: Maxwell 0.1200 THz, model 0.1188 THz
Shift of zero, harmonics 10 -> 20 = 0.0318 nm
Thickness 150 nm: zero at 1459.32 nm, T = 1.2e-26, averaged-film T = 0.694
Thickness 300 nm: zero at 1686.04 nm, T = 8.2e-27, averaged-film T = 0.744
Thickness 400 nm: zero at 1785.50 nm, T = 2.7e-26, averaged-film T = 0.920
Substrate index 1.1: zero of t at 1570.62 nm, imaginary part 1.8e-16 THz
Substrate index 1.1: lowest T = 5.8e-26, highest T = 0.99959
Glass substrate 1.444: highest total R, 1350-1700 nm = 0.186
Absorption index 1e-05: T = 1.3e-06, absorbed = 2.3e-03
Beam waist 100 um: transmitted fraction = 4.6e-04
Beam waist 30 um: transmitted fraction = 2.7e-02
Index error +0.01: zero moves by 5.50 nm
success
```
